# Symmetrizing first-order PAW occupancies under the small group of q, part 1

(Sections cited here and not found follow in the second part.)

## What goes wrong

A phonon calculation in the projector augmented-wave method needs the first-order change $\rho^{(1)a}_{ij}$ of the on-site occupancy matrix of every atom $a$. It is a sum over the Brillouin zone, and each $\mathbf k$ point costs a linear-response calculation, so one wants to visit only the irreducible points. Whenever symmetry reduces the mesh, the weighted sum over those points is in general not the answer. In the hcp model treated below, at $\mathbf q=H$, the sum over 20 irreducible points differs from the sum over all 72 mesh points by 1.925 times the largest element of the true result, when the first mesh point of each orbit is taken as its representative. The size of this error changes with the choice of representatives; the symmetrized result derived below does not.

For the ground state the cure is to average $D\rho^{a}D^{T}$ over the point group, with $D$ the rotation matrix of the projector harmonics, and to deposit the result on the image atom. That recipe rests on the ground state being invariant. A displaced crystal is in general not invariant: an operation can turn it into a differently displaced crystal. It rotates the displacement, moves it to another atom, and shifts it to another cell, where the wave has another phase. With the same representatives, leaving out the rotation of the displacement gives an error of 2.330 on the same scale, and leaving out the phases gives 0.987. The correct rule follows from tracking what one operation does to the projectors, to the displacement and to the contribution of a single $\mathbf k$ point.

## Conventions

Hartree atomic units are used. Atoms sit at $\mathbf R+\boldsymbol\tau_a$, with $\mathbf R$ a lattice vector. The projectors are real, $p_i^{a\mathbf R}(\mathbf r)=p_{nl}(|\mathbf s|)\,Y_{lm}(\hat{\mathbf s})$ with $\mathbf s=\mathbf r-\mathbf R-\boldsymbol\tau_a$, $i=(n,l,m)$ and $Y_{lm}$ real spherical harmonics. The pseudo orbitals solve $H\psi=\varepsilon\,\mathcal O\psi$ with

$$H=T+V+\sum_{a\mathbf R}|p_i\rangle h_{ij}\langle p_j|,\qquad \mathcal O=1+\sum_{a\mathbf R}|p_i\rangle Q_{ij}\langle p_j| ,$$

where $h_{ij}$ is the on-site Hamiltonian matrix, written $h$ to keep $D$ for rotations (the program prints its diagonal as D_l and that of $Q$ as q_l). With $\gamma=\sum_n f(\varepsilon_n)|\psi_n\rangle\langle\psi_n|$ and a factor 2 for spin,

$$\rho^{a\mathbf R}_{ij}=2\langle p_j^{a\mathbf R}|\gamma|p_i^{a\mathbf R}\rangle .$$

The system is spin-unpolarized, without spin-orbit coupling. The displacement is $\mathbf u_{b\mathbf R}=\lambda\,\mathbf e_b\,e^{i\mathbf q\cdot\mathbf R}$, with the phase on $\mathbf R$ alone. First-order quantities are linear in real displacements and are extended linearly to complex ones. Translation symmetry then gives $\delta\rho^{a\mathbf R}=\lambda e^{i\mathbf q\cdot\mathbf R}\rho^{(1)a}[e]$. For $\mathbf q\neq0$ the first-order change of the electron number contains $\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}=0$, so the chemical potential $\mu$ stays fixed.

A space-group operation $g=\{S|\mathbf t\}$ maps $\mathbf r\to S\mathbf r+\mathbf t$. It defines an image atom $ga$ and a lattice vector $\mathbf L_a(g)$ by

$$S\boldsymbol\tau_a+\mathbf t=\boldsymbol\tau_{ga}+\mathbf L_a .$$

The small group $G_{\mathbf q}$ holds the operations with $S\mathbf q=\mathbf q+\mathbf G$, $\mathbf G$ a reciprocal lattice vector, with one chosen $\mathbf t$ for each $S$. On functions, $(\hat gF)(\mathbf r)=F(g^{-1}\mathbf r)$ with $g^{-1}\mathbf r=S^{-1}(\mathbf r-\mathbf t)$; this operator is unitary.

## Real Wigner matrices

Define $D^l(S)$ by $Y_{lm}(S^{-1}\hat{\mathbf r})=\sum_{m'}Y_{lm'}(\hat{\mathbf r})D^l_{m'm}(S)$. Projecting gives $D^l_{m'm}=\int Y_{lm'}(\hat{\mathbf r})Y_{lm}(S^{-1}\hat{\mathbf r})\,d\Omega$, which is real. The rotated functions remain orthonormal because $d\Omega$ is invariant, so $D^TD=1$. Applying $S_2$ and then $S_1$ gives $F(S_2^{-1}S_1^{-1}\mathbf r)=F((S_1S_2)^{-1}\mathbf r)$, so $D(S_1)D(S_2)=D(S_1S_2)$. For $l=1$ the harmonics are the coordinates, and $(S^{-1}\mathbf r)_\beta=\sum_\alpha r_\alpha S_{\alpha\beta}$ shows that $D^1$ is $S$ itself, written in the order $y,z,x$.

For any $l$ the matrix is built as follows. A small rotation about $\mathbf n$ has $S^{-1}\mathbf r=\mathbf r-\delta\theta\,\mathbf n\times\mathbf r$, so $F(S^{-1}\mathbf r)=F-\delta\theta\,\mathbf n\cdot(\mathbf r\times\nabla)F=(1-i\,\delta\theta\,\mathbf n\cdot\mathbf L)F$ with $\mathbf L=-i\mathbf r\times\nabla$. Compounding small steps gives $e^{-i\theta\mathbf n\cdot\mathbf L}$. In the complex harmonics $\mathcal Y_m$ (Condon–Shortley phases) $L_z$ is diagonal with entries $m$, $\langle m+1|L_+|m\rangle=\sqrt{l(l+1)-m(m+1)}$, $L_-=L_+^\dagger$, and $L_x=(L_++L_-)/2$, $L_y=(L_+-L_-)/2i$; call the exponential $\mathcal D$. The real harmonics are $Y_\mu=\sum_mC_{\mu m}\mathcal Y_m$, with $Y_0=\mathcal Y_0$ and, for $n>0$,

$$Y_{n}=\tfrac{1}{\sqrt2}\big(\mathcal Y_{-n}+(-1)^n\mathcal Y_{n}\big),\qquad Y_{-n}=\tfrac{i}{\sqrt2}\big(\mathcal Y_{-n}-(-1)^n\mathcal Y_{n}\big).$$

$C$ is unitary, so $\mathcal Y_{m'}=\sum_\nu C^*_{\nu m'}Y_\nu$, and rotating $Y_\mu$ gives $\sum_{mm'\nu}C_{\mu m}\,\mathcal D_{m'm}\,C^*_{\nu m'}Y_\nu$. An improper $S$ is the inversion times the proper rotation $-S$, and inversion multiplies $Y_{lm}$ by $(-1)^l$. Together,

$$D^l(S)=(\det S)^l\;C^*e^{-i\theta\mathbf n\cdot\mathbf L}\,C^T ,$$

with $(\theta,\mathbf n)$ the angle and axis of $(\det S)S$. The matrix $D$ on the full index $i$ is block diagonal, one $D^l$ for each $(n,l)$.

## One operation on the displaced crystal

Take a projector on the displaced atom at $\mathbf R+\boldsymbol\tau_a+\mathbf u$. After $\hat g$ its argument is

$$S^{-1}(\mathbf r-\mathbf t)-\mathbf R-\boldsymbol\tau_a-\mathbf u=S^{-1}\big(\mathbf r-S\mathbf R-\mathbf L_a-\boldsymbol\tau_{ga}-S\mathbf u\big).$$

The length is unchanged and the harmonic rotates, so $\hat g\,p_i^{a\mathbf R}=\sum_{i'}p_{i'}^{ga,\mathbf R'}D_{i'i}$ with $\mathbf R'=S\mathbf R+\mathbf L_a$, and the image atom carries the displacement $\mathbf u'_{ga,\mathbf R'}=S\mathbf u_{a\mathbf R}$. The transformed crystal has $\gamma'=\hat g\gamma\hat g^\dagger$. Inserting $\hat g^\dagger\hat g$ on both sides of $\gamma$,

$$\rho^{a\mathbf R}_{ij}=2\langle\hat gp_j|\gamma'|\hat gp_i\rangle=\sum_{i'j'}D_{i'i}D_{j'j}\,\rho'^{\,ga,\mathbf R'}_{i'j'} ,$$

that is $\rho=D^T\rho'D$, and by orthogonality $\rho'^{\,ga,\mathbf R'}=D\rho^{a\mathbf R}D^T$. The matrix that carries atom $a$ to atom $ga$ is $D(S)$; using its transpose pairs the rotation $S^{-1}$ with the atom map of $g$.

The wave phase must be rewritten in terms of $\mathbf R'$. With $\mathbf R=S^{-1}(\mathbf R'-\mathbf L_a)$ and $\mathbf q\cdot S^{-1}\mathbf x=S\mathbf q\cdot\mathbf x$,

$$e^{i\mathbf q\cdot\mathbf R}=e^{i(\mathbf q+\mathbf G)\cdot(\mathbf R'-\mathbf L_a)}=e^{i\mathbf q\cdot\mathbf R'}e^{-i\mathbf q\cdot\mathbf L_a},$$

since $\mathbf G$ times a lattice vector is a multiple of $2\pi$. Only here does the small group enter: for any other operation the image wave has the different wave vector $S\mathbf q$. The displacement and the occupancy both carry this phase, which defines two unitary maps,

$$(\Gamma(g)e)_{gb}=e^{-i\mathbf q\cdot\mathbf L_b}S\mathbf e_b,\qquad (W(g)X)^{ga}=e^{-i\mathbf q\cdot\mathbf L_a}DX^aD^T ,$$

and the covariance law

$$\rho^{(1)}[\Gamma(g)e]=W(g)\,\rho^{(1)}[e].$$

The law links the response to $e$ with the response to another pattern. The ground-state recipe amounts to assuming $\Gamma e=e$ and dropping the phases in $W$.

## Patterns come in sets

Let $e^\mu$, $\mu=1,\dots,d$, be orthonormal patterns spanning a space that $\Gamma$ leaves invariant: $\Gamma(g)e^\mu=\sum_\nu e^\nu T_{\nu\mu}(g)$, with $T_{\nu\mu}=e^{\nu\dagger}\Gamma e^\mu$ unitary. Linearity turns the covariance law into $\sum_\nu\rho^{(1)}[\nu]T_{\nu\mu}=W\rho^{(1)}[\mu]$. Multiplying by $T^*_{\nu'\mu}$, summing over $\mu$ and using $TT^\dagger=1$ shows that the set of responses is a fixed point of

$$(U(g)Y)^{ga}[\nu]=\sum_\mu T^*_{\nu\mu}(g)\,e^{-i\mathbf q\cdot\mathbf L_a}\,D\,Y^a[\mu]\,D^T .$$

For the Cartesian patterns $(b,\beta)$ one has $T_{(gb)\alpha,b\beta}=e^{-i\mathbf q\cdot\mathbf L_b}S_{\alpha\beta}$, and

$$(U(g)Y)^{ga}[gb,\alpha]=e^{-i\mathbf q\cdot(\mathbf L_a-\mathbf L_b)}\sum_\beta S_{\alpha\beta}\,D\,Y^a[b\beta]\,D^T .$$

Averaging over a group is meaningful only if the maps multiply like the group, and $\Gamma$ and $W$ do not quite do so. The product $g_1g_2=\{S_1S_2|S_1\mathbf t_2+\mathbf t_1\}$ differs from the chosen representative $g_3$ of $S_1S_2$ by the lattice vector $\mathbf L_{12}=S_1\mathbf t_2+\mathbf t_1-\mathbf t_3$. Following atom $a$ through both steps,

$$g_1g_2\boldsymbol\tau_a=\boldsymbol\tau_{g_3a}+\mathbf L_{g_2a}(g_1)+S_1\mathbf L_a(g_2)=\boldsymbol\tau_{g_3a}+\mathbf L_a(g_3)+\mathbf L_{12}.$$

Because $S_1^{-1}$ is also in the small group, $\mathbf q\cdot S_1\mathbf L=\mathbf q\cdot\mathbf L$ modulo $2\pi$. The product of the two phases is therefore the phase of $g_3$ times $e^{-i\mathbf q\cdot\mathbf L_{12}}$:

$$\Gamma(g_1)\Gamma(g_2)=e^{-i\mathbf q\cdot\mathbf L_{12}}\Gamma(g_3),$$

and the same for $T$ and $W$. In $U=W\otimes T^*$ the factor meets its conjugate and cancels, so $U(g_1)U(g_2)=U(g_3)$, and the choice of $\mathbf t$ drops out. Then

$$P=\frac1{|G_{\mathbf q}|}\sum_gU(g)$$

obeys $U(g)P=P$, because left multiplication permutes the group; hence $P^2=P$. It is Hermitian because $U(g)^\dagger=U(g^{-1})$. The rank of a projector is its trace, $|G_{\mathbf q}|^{-1}\sum_g\operatorname{tr}W\,(\operatorname{tr}T)^*$, which is the dimension of the space of arrays left fixed by all $U(g)$. This bounds the number of independent components from above. Time reversal makes the exact $\rho^{(1)}_{ij}$ symmetric in $ij$, which can lower the number further. A sum over a finite mesh has this symmetry when the mesh contains, with every $\mathbf k$, also $-\mathbf k$ and $-\mathbf k-\mathbf q$ modulo $\mathbf G$; invariance under $G_{\mathbf q}$ alone does not ensure it.

A single pattern ($d=1$) requires $\Gamma(g)e=\chi(g)e$ for all $g$, which need not hold; at $H$ in the example below no pattern satisfies it. One may instead keep only the subgroup for which it holds, use $T=\chi$, and use the irreducible set of that subgroup, which is in general larger.

## The contribution of one k point

That the exact $\rho^{(1)}$ is a fixed point of $P$ does not yet show that $P$ repairs a partial sum. That requires the transformation of each term. Use plane waves $\mathbf K=\mathbf k+\mathbf G$ with $K^2/2<E_{\rm cut}$, normalized over $N$ cells of volume $\Omega$, and eigenvector matrices $C$ with $C^\dagger\mathcal OC=1$, $C^\dagger HC=\varepsilon$. Then $C^\dagger(z\mathcal O-H)C=z-\varepsilon$, so $R(z)=(z\mathcal O-H)^{-1}=C(z-\varepsilon)^{-1}C^\dagger$, and $\gamma=CfC^\dagger=\oint f(z)R(z)\,dz/2\pi i$ on a contour that hugs the real spectrum and excludes the poles of the Fermi function. Since $\delta(A^{-1})=-A^{-1}\delta A\,A^{-1}$,

$$\gamma^{(1)}=\oint\frac{dz}{2\pi i}f(z)\,R\,\big(H^{(1)}-z\mathcal O^{(1)}\big)R .$$

The residues of $F(z)/[(z-\varepsilon_m)(z-\varepsilon_n)]$ sum to the divided difference $[F]_{mn}=(F(\varepsilon_m)-F(\varepsilon_n))/(\varepsilon_m-\varepsilon_n)$, which becomes $F'$ at a degeneracy. With $m$ at $\mathbf k+\mathbf q$ (primed quantities) and $n$ at $\mathbf k$,

$$\gamma^{(1)}=C'MC^\dagger,\qquad M_{mn}=[f]_{mn}H^{(1)}_{mn}-[\varepsilon f]_{mn}\mathcal O^{(1)}_{mn}.$$

Write $\langle\mathbf K|p_i^{a\mathbf R}\rangle=N^{-1/2}e^{-i\mathbf K\cdot(\mathbf R+\mathbf u)}B^a_{\mathbf Ki}$, with $B^a_{\mathbf Ki}=\Omega^{-1/2}e^{-i\mathbf K\cdot\boldsymbol\tau_a}\tilde p_i(\mathbf K)$ and $\tilde p_i$ the Fourier transform. An operator attached rigidly to atom $(b,\mathbf R)$ has elements $N^{-1}e^{-i(\mathbf K'-\mathbf K)\cdot(\mathbf R+\mathbf u)}V^b_{\mathbf K'\mathbf K}$. Differentiating with respect to $u_\beta$, weighting with $e^{i\mathbf q\cdot\mathbf R}$ and summing over $\mathbf R$ selects $\mathbf K'-\mathbf K=\mathbf q+\mathbf G$ and gives $H^{(1)}_{\mathbf K'\mathbf K}[b\beta]=-i(K'-K)_\beta V^b_{\mathbf K'\mathbf K}$. Here $V^b$ is the local potential of atom $b$ plus $B'^bhB^{b\dagger}$; $\mathcal O^{(1)}$ has $B'^bQB^{b\dagger}$ instead. In this model the local potentials and $h$ are fixed and move rigidly with their atoms, so the response is unscreened. In a self-consistent PAW phonon calculation $H^{(1)}$ also contains the first-order Hartree and exchange-correlation potential and the first-order change of $h_{ij}$. The occupancy changes through $\gamma^{(1)}$, with phase $e^{i(\mathbf K'-\mathbf K)\cdot\mathbf R}=e^{i\mathbf q\cdot\mathbf R}$, and through the motion of its own projectors, where the bra gives $+iK_\beta$ and the ket $-iK_\beta$. Thus $\rho^{(1)}=N_k^{-1}\sum_{\mathbf k}X_{\mathbf k}$ with $N_k=N$ and

$$X^a_{\mathbf k,ij}[b\beta]=2\big(B'^{a\dagger}\gamma^{(1)}B^a\big)_{ji}+2\delta_{ab}\big(B^{a\dagger}\,i[K_\beta,\gamma^{(0)}_{\mathbf k}]\,B^a\big)_{ji}.$$

The exact responses to a complete set of patterns are thus a fixed point of the projector $P$, and the contribution $X_{\mathbf k}$ of a single $\mathbf k$ point is now explicit. It remains to find how $X_{\mathbf k}$ transforms under $\hat g$, to show from this that $P$ recovers the full-mesh result from the irreducible points, and to test the scheme on the hcp model.
